### Appendix: Two-temperature noise parameters from a single mesh

**Model.** A source of impedance $Z_s=R_s+jX_s$, $R_s>0$, drives the resistance $r_{gs}$ in series with the capacitance $C_{gs}$. The voltage $V_c$ across $C_{gs}$ controls a current $g_mV_c$ into a short-circuited drain, shunted by the conductance $g_{ds}$. The two dissipative elements carry independent thermal noise with one-sided spectral densities $4kT_gr_{gs}$ (voltage) and $4kT_dg_{ds}$ (current). Phasors vary as $e^{j\omega t}$, with $\omega=2\pi f$. All element values and $T_d$ are positive, $T_g\ge 0$, and none depends on frequency. Let $f_T=g_m/(2\pi C_{gs})$ and $x=f/f_T=\omega C_{gs}/g_m$.

**Solution.** A voltage $e$ in the mesh produces a drain current of magnitude $|e|/(x|Z|)$, where $Z=Z_s+r_{gs}+1/(j\omega C_{gs})$. The drain noise therefore acts like a mesh voltage of spectral density $4kT_dg_{ds}x^2|Z|^2$. The noise temperature $T_n$ is the temperature at which $R_s$ would produce the same drain noise as the transistor:

$$T_n=\frac{T_gr_{gs}+a\left[(R_s+r_{gs})^2+(X_s-1/\omega C_{gs})^2\right]}{R_s},\qquad a=x^2g_{ds}T_d .$$

Minimizing over $X_s$ and then $R_s$ gives

$$X_{opt}=\frac{1}{\omega C_{gs}},\qquad R_{opt}=\sqrt{\frac{r_{gs}T_g}{x^2g_{ds}T_d}+r_{gs}^2},$$

$$T_{min}=2a(R_{opt}+r_{gs})=2x\sqrt{r_{gs}g_{ds}T_gT_d+x^2r_{gs}^2g_{ds}^2T_d^2}+2x^2r_{gs}g_{ds}T_d .$$

**Comparison with the general form.** A linear noisy two-port obeys

$$T_n=T_{min}+\frac{T_0g_n}{R_s}|Z_s-Z_{opt}|^2,\qquad T_0=290\ \text{K}.$$

Completing the squares in the mesh result reproduces this form with $g_n=a/T_0$. With $N=R_{opt}g_n$,

$$\frac{4NT_0}{T_{min}}=\frac{2R_{opt}}{R_{opt}+r_{gs}} .$$

Since $R_{opt}\ge r_{gs}>0$, it follows that $1\le 4NT_0/T_{min}<2$. Equality holds for $T_g=0$.

**High-frequency limit.** For $T_g>0$, define $\theta>0$ by $\sinh\theta=x\sqrt{r_{gs}g_{ds}T_d/T_g}$. Then

$$R_{opt}=r_{gs}\coth\theta,\qquad T_{min}=T_g(e^{2\theta}-1),\qquad \frac{4NT_0}{T_{min}}=1+e^{-2\theta}.$$

Separating the quadratic term leaves

$$T_{min}=4x^2r_{gs}g_{ds}T_d+T_g(1-e^{-2\theta}).$$

The remainder lies between 0 and $T_g$. As $x\to\infty$ in this circuit, $T_{min}$ thus becomes quadratic in $f$, while $R_{opt}\to r_{gs}$ and $4NT_0/T_{min}\to1$.

**Numbers.** A model transistor has the assumed values $r_{gs}=2\ \Omega$, $g_{ds}=5$ mS, $g_m=60$ mS, $C_{gs}=100$ fF, $T_g=15$ K and $T_d=1500$ K. In the table, $T_q=4x^2r_{gs}g_{ds}T_d$.

| $x$ | $f$ (GHz) | $R_{opt}$ (Ω) | $X_{opt}$ (Ω) | $T_{min}$ (K) | $T_q$ (K) | $4NT_0/T_{min}$ |
|---|---|---|---|---|---|---|
| 0.3 | 28.6 | 6.96 | 55.6 | 12.1 | 5.40 | 1.554 |
| 1 | 95.5 | 2.83 | 16.7 | 72.4 | 60.0 | 1.172 |
| 3 | 286 | 2.11 | 5.56 | 555 | 540 | 1.026 |

In the last row the non-quadratic remainder is 2.6 % of $T_{min}$.